# Isotropic Eliashberg Equations on the Imaginary Axis: Derivation and Numerical Checks: a numerical check

```python
# Isotropic imaginary-axis Eliashberg equations (hbar = kB = 1, energies in meV):
#   Z_n = 1 + (pi T/w_n) sum_m lam(n-m) w_m/R_m ,  R_m = sqrt(w_m^2 + D_m^2)
#   Z_n D_n = pi T sum_m [lam(n-m) - mustar theta(wc-|w_m|)] D_m/R_m
# w_n=(2n+1) pi T; lam(nu)=int dO 2 O a2F(O)/(O^2+nu^2); Einstein: lam0 Om^2/(Om^2+nu^2).
# Nambu: Sigma = i w (1-Z) + chi tau3 + phi tau1, D = phi/Z; W = band scale; mu = bare Coulomb.
# Tested against exact diagonalisation, quadrature, and energy-, angle- and
# full-frequency-resolved solutions of the unreduced equations.
import numpy as np, sympy as sp
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.fft import next_fast_len
pi = np.pi
kB = C.k / C.e * 1e3
Om, lam0, mus, wc, TK = 10.0, 1.0, 0.10, 100.0, 4.0
T = kB * TK
lam = lambda nu: lam0 * Om**2 / (Om**2 + nu**2)
count = lambda w, T: int(w / (2 * pi * T) + 0.5)   # number of w_m > 0 below w

# Nambu algebra
x, z, p = sp.symbols('x z p', real=True)           # xi+chi, w*Z, phi
t0, t1, t3 = sp.eye(2), sp.Matrix([[0, 1], [1, 0]]), sp.diag(1, -1)
Gs = (sp.I * z * t0 - x * t3 - p * t1).inv()
Th = z**2 + x**2 + p**2
assert sp.simplify(Gs + (sp.I * z * t0 + x * t3 + p * t1) / Th) == sp.zeros(2)
assert sp.simplify(t3 * Gs * t3 + (sp.I * z * t0 + x * t3 - p * t1) / Th) == sp.zeros(2)

# phonon propagator from imaginary time
nB = 1 / np.expm1(Om / T)
for l in (0, 1, 5):
    nu = 2 * pi * T * l
    ft = quad(lambda t: -((nB + 1) * np.exp(-Om * t) + nB * np.exp(Om * t)) * np.cos(nu * t),
              0, 1 / T, limit=200)[0]
    assert abs(ft + 2 * Om / (nu**2 + Om**2)) < 1e-8

# exact diagonalisation: one paired site + phonon, energies in units of the phonon energy
xi0, ph0, Te, Nph = 0.3, 0.4, 0.2, 10
a2 = np.array([[0., 1.], [0., 0.]]); s1 = np.array([[0., 1.], [1., 0.]]); s3 = np.diag([1., -1.])
cu = np.kron(np.kron(a2, np.eye(2)), np.eye(Nph)); cd = np.kron(np.kron(s3, a2), np.eye(Nph))
b = np.kron(np.eye(4), np.diag(np.sqrt(np.arange(1., Nph)), 1))
rho = cu.T @ cu + cd.T @ cd - np.eye(4 * Nph)
def sigma_exact(g, w):
    H = xi0 * rho + ph0 * (cu.T @ cd.T + cd @ cu) + b.T @ b + g * (b + b.T) @ rho
    E, U = np.linalg.eigh(H); pr = np.exp(-(E - E[0]) / Te); pr /= pr.sum()
    P = [U.T @ cu @ U, U.T @ cd.T @ U]
    wt = (pr[:, None] + pr[None, :]) / (1j * w + E[:, None] - E[None, :])
    G = np.array([[np.sum(wt * P[i] * P[j]) for j in range(2)] for i in range(2)])
    return 1j * w * np.eye(2) - xi0 * s3 - ph0 * s1 - np.linalg.inv(G)
def sigma_second(g, w):
    wm = (2 * np.arange(-20000, 20000) + 1) * pi * Te
    G0 = np.linalg.inv(1j * wm[:, None, None] * np.eye(2) - xi0 * s3 - ph0 * s1)
    Dp = -2 / ((w - wm)**2 + 1)
    fock = -Te * g**2 * np.einsum('m,mij->ij', Dp, s3 @ G0 @ s3)
    E0 = np.hypot(xi0, ph0)
    return fock + 2 * g**2 * (xi0 / E0) * np.tanh(E0 / (2 * Te)) * s3   # plus tadpole
print(f"ED site (units of Omega): xi={xi0}, phi0={ph0}, T={Te}")
for n in (0, 2):
    w = (2 * n + 1) * pi * Te
    er = []
    for g in (0.02, 0.04):
        Se, S2 = sigma_exact(g, w), sigma_second(g, w)
        er.append(np.linalg.norm(Se - S2) / np.linalg.norm(S2))
        assert Se[0, 1].real > 0
    assert er[0] < 1e-2 and 3.6 < er[1] / er[0] < 4.4
    if n == 0:
        print(f"ED n=0 g=0.04: Sigma_12 exact {Se[0,1].real:.5e}, 2nd order {S2[0,1].real:.5e}")
        print(f"ED n=0 rel. error g=0.02: {er[0]:.2e}, g=0.04: {er[1]:.2e}")

# kernel: Fermi-sphere average (linear phonons, N|g|^2 = lam0*O/2) vs a2F ~ O^2 closed form
for nu in (2.0, 10.0, 40.0):
    def ang(th):
        O = Om * np.sin(th / 2)
        return 0.5 * np.sin(th) * (lam0 * O / 2) * 2 * O / (O**2 + nu**2)
    assert abs(quad(ang, 0, pi)[0] - lam0 * (1 - nu**2 / Om**2 * np.log(1 + Om**2 / nu**2))) < 1e-9

# energy integrals
a, ch, W1, W2 = 3.0, 2.0, 50.0, 100.0
even = lambda e: 1 / ((e + ch)**2 + a**2)
assert abs(quad(even, -W1, W2, points=[-ch], limit=200)[0]
           - (np.arctan((W2 + ch) / a) + np.arctan((W1 - ch) / a)) / a) < 1e-8
assert abs(quad(even, -np.inf, np.inf)[0] - pi / a) < 1e-7
odd = lambda s: quad(lambda e: (e + ch) * even(e), -s * W1, s * W2,
                     points=[-500, -20, -ch, 20, 500] if s > 10 else [-ch], limit=400)[0]
assert abs(odd(100) - np.log(W2 / W1)) < 1e-3 < abs(odd(1) - np.log(W2 / W1))
cothsum = lam0 * Om / 2 / np.tanh(Om / (2 * T))
assert abs(T * lam(2 * pi * T * np.arange(-10**6, 10**6 + 1)).sum() / cothsum - 1) < 1e-5

def kernels(T, N):
    w = (2 * np.arange(N) + 1) * pi * T
    Km, Kp = lam(w[:, None] - w[None, :]), lam(w[:, None] + w[None, :])
    return w, Km - Kp, Km + Kp
def iso(T, mu, Nc, N):
    w, Kz, Kd = kernels(T, N); D = np.ones(N)
    for it in range(30000):
        R = np.hypot(w, D)
        Z = 1 + pi * T / w * (Kz @ (w / R))
        pC = -2 * pi * T * mu * np.sum((D / R)[:Nc])
        Dn = (pi * T * Kd @ (D / R) + pC) / Z
        if np.max(abs(Dn - D)) < 1e-11: return w, Z, Dn, pC
        D += 0.7 * (Dn - D)
    raise RuntimeError("iso not converged")

Nc, N = count(wc, T), count(1000.0, T)
w, Z, D, pC = iso(T, mus, Nc, N)
assert abs(iso(T, mus, Nc, 2 * N)[2][0] / D[0] - 1) < 5e-4
print(f"Omega={Om} meV, lambda={lam0}, mu*={mus}, wc={wc} meV, T={TK} K")
print(f"kB = {kB:.6f} meV/K, kB T = {T:.5f} meV, 2 pi T = {2*pi*T:.5f} meV")
print(f"positive frequencies below wc: {Nc}; phonon sums to 1000 meV: {N}")
print("lambda(l), l=0..3: " + ", ".join(f"{lam(2*pi*T*l):.4f}" for l in range(4)))
for n in (0, 1, 2, 3, 10, 45, 200):
    print(f"n={n}: w={w[n]:.4f} meV, Z={Z[n]:.4f}, Delta={D[n]:.4f} meV")
print(f"R_0 = {np.hypot(w[0], D[0]):.4f} meV, phi_0 = {Z[0]*D[0]:.4f} meV, phi_C = {pC:.4f} meV")

# normal-state Z closed form, and Tc
Zn = 1 + pi * T / w * kernels(T, N)[1].sum(1)
for n in (0, 3, 10):
    cf = 1 + pi * T / w[n] * (lam0 + 2 * lam(2 * pi * T * np.arange(1, n + 1)).sum())
    assert abs(Zn[n] - cf) < 3e-4      # truncation ~ (Om/wmax)^2
print(f"normal-state Z_0 = {Zn[0]:.4f}")
def top_eig(TKx):
    t = kB * TKx; ww, Kz, Kd = kernels(t, count(1000.0, t))
    Kd[:, :count(wc, t)] -= 2 * mus
    Zt = 1 + pi * t / ww * Kz.sum(1)
    return np.linalg.eigvals(pi * t * Kd / ww[None, :] / Zt[:, None]).real.max()
Tc = brentq(lambda t: top_eig(t) - 1, 5, 20, xtol=1e-4)
gap = lambda tk: iso(kB * tk, mus, count(wc, kB * tk), count(1000.0, kB * tk))[2][0]
below, above = gap(0.97 * Tc), gap(1.03 * Tc)
assert below > 0.1 and abs(above) < 1e-6
print(f"Tc = {Tc:.1f} K = {kB*Tc:.2f} meV; top eigenvalue at {TK} K = {top_eig(TK):.4f}")
print(f"Delta_0(0.97 Tc) = {below:.3f} meV, |Delta_0(1.03 Tc)| = {abs(above):.0e} meV")

# energy-resolved matrix solution: band [-W,2W], sloped DOS, coupling f(xi) f(xi')
dos = lambda u: 1 + 0.3 * u
ff = lambda u: 1 / (1 + u**2)
Ns = count(200.0, T)
wf = (2 * np.arange(-Ns, Ns) + 1) * pi * T
Kf = T * lam(wf[:, None] - wf[None, :]); cut = abs(wf) < wc
gu, gw = np.polynomial.legendre.leggauss(180)
def resolved(W):
    lo, hi = -np.arcsinh(W / 5), np.arcsinh(2 * W / 5)
    u = lo + (hi - lo) * (gu + 1) / 2
    e = 5 * np.sinh(u); de = dos(e / W) * 5 * np.cosh(u) * gw * (hi - lo) / 2
    f = ff(e / W); ec, fc = e[:, None], f[:, None]
    S = np.array([-1j * wf, 3 + 0j * wf, 3 + 0j * wf, -1j * wf]); c = np.zeros(2, complex)
    for it in range(2000):
        m11, m22 = 1j * wf - ec - fc * S[0], 1j * wf + ec - fc * S[3]
        m12, m21 = -fc * S[1] - c[0], -fc * S[2] - c[1]
        det = m11 * m22 - m12 * m21
        tGt = [m22 / det, m12 / det, m21 / det, m11 / det]    # tau3 G tau3 elements
        Sn = np.array([Kf @ ((de * f) @ g) for g in tGt])
        cn = np.array([-mus * T * (de @ tGt[k])[cut].sum() for k in (1, 2)])
        dev = max(abs(Sn - S).max(), abs(cn - c).max())
        S += 0.8 * (Sn - S); c += 0.8 * (cn - c)
        if dev < 1e-9:
            Zr = (1 - (S[0] + S[3]) / (2j * wf)).real
            return Zr, ((S[1] + S[2] + c.sum()) / 2).real / Zr, ((S[0] - S[3]) / 2).real
    raise RuntimeError("resolved not converged")
_, Zs, Ds, _ = iso(T, mus, Nc, Ns)
print(f"reference, sums to 200 meV ({Ns} freq.): Z_0={Zs[0]:.5f}, Delta_0={Ds[0]:.5f} meV")
eZ, eD, chis = {}, {}, {}
for W in (100.0, 1000.0, 10000.0, 20000.0):
    Zr, Dr, chis[W] = resolved(W)
    eZ[W], eD[W] = Zr[Ns] / Zs[0] - 1, Dr[Ns] / Ds[0] - 1
    print(f"W={W/1e3:g} eV: lam*Om/W={lam0*Om/W:.4f}, dZ0/Z0={eZ[W]:+.2e}, "
          f"dD0/D0={eD[W]:+.2e}, chi_0={chis[W][Ns]:.3f} meV")
for e_ in (eZ, eD):
    assert abs(e_[1e4]) < 5e-3 and 1.8 < e_[1e4] / e_[2e4] < 2.2 and abs(e_[1e3]) > 5 * abs(e_[1e4])
Ipv = quad(lambda u: dos(u) * ff(u), -1, 2, weight='cauchy', wvar=0.0)[0]
for n in (0, 20):
    assert abs(chis[2e4][Ns + n] / (-Ipv * Kf[Ns + n].sum()) - 1) < 0.02
print(f"I = {Ipv:.4f}; chi_0 limit (sums to 200 meV) = {-Ipv*Kf[Ns].sum():.3f} meV")
print(f"(lam Om/2) coth = {cothsum:.4f} meV; chi limit, full sum = {-Ipv*cothsum:.3f} meV")

# angle-resolved solution on a Fermi circle, kernel A(th,th') lam(nu)
th = 2 * pi * np.arange(24) / 24
ws, Kz, Kd = kernels(T, Ns)
def angular(A):
    Dk = np.outer(1 + 0.3 * np.cos(2 * th), np.ones(Ns)); A = A / len(th)
    for it in range(5000):
        R = np.hypot(ws, Dk)
        Zk = 1 + pi * T / ws * (A @ (ws / R) @ Kz)
        Dn = (pi * T * A @ (Dk / R) @ Kd - 2 * pi * T * mus * (Dk / R)[:, :Nc].mean(0).sum()) / Zk
        if abs(Dn - Dk).max() < 1e-11: return Dn[:, 0]
        Dk += 0.7 * (Dn - Dk)
    raise RuntimeError("angular not converged")
d = angular(1 + 0.5 * np.cos(2 * (th[:, None] - th[None, :])))
assert abs(d / Ds[0] - 1).max() < 1e-8
print(f"kernel 1+0.5cos2(th-th'): max |dD0/D0| = {abs(d/Ds[0]-1).max():.0e}")
ea = {}
for an in (0.05, 0.10, 0.30):
    v = 1 + an * np.cos(2 * th); d = angular(np.outer(v, v)); ea[an] = d.mean() / Ds[0] - 1
    print(f"separable a={an}: mean dD0/D0={ea[an]:+.3e}, D0 range {d.min():.3f}-{d.max():.3f} meV")
assert 3.6 < ea[0.10] / ea[0.05] < 4.4

# bare Coulomb mu on a flat band [-W,W], all frequencies, versus mu*(wc)
mu, W = 0.4, 10000.0
Nb = count(3 * W, T)
wb = (2 * np.arange(-Nb, Nb) + 1) * pi * T
Ltail = 2 / pi * quad(lambda y: np.arctan(y) / y, 0, W / (2 * pi * T * Nb))[0]
edge = 2 * pi * T * Nc
hi_w = wb[Nb + Nc:]
Lsum = 2 * T * np.sum(2 * np.arctan(W / hi_w) / hi_w) + Ltail
assert abs(Lsum - np.log(W / edge) - 2 / pi * edge / W) < 1e-4
L = next_fast_len(6 * Nb, real=True)
kf = np.fft.rfft(T * lam(2 * pi * T * np.arange(-2 * Nb + 1, 2 * Nb)), L)
conv = lambda y: np.fft.irfft(kf * np.fft.rfft(y, L), L)[2 * Nb - 1:4 * Nb - 1]
wZ, phi = wb.copy(), 3 * lam(wb)
for it in range(600):
    aa = np.hypot(wZ, phi); wt = 2 * np.arctan(W / aa) / aa
    wZn, pph = wb + conv(wZ * wt), conv(phi * wt)
    phn = pph - mu * T * np.sum(wt * pph) / (1 + mu * T * wt.sum() + mu * Ltail)
    dev = max(abs(wZn - wZ).max(), abs(phn - phi).max()); wZ, phi = wZn, phn
    if dev < 1e-8: break
assert dev < 1e-8
Dfull = phi[Nb] * wb[Nb] / wZ[Nb]
print(f"mu={mu}, W={W/1e3:g} eV: L sum={Lsum:.4f}, ln(W/wc)={np.log(W/edge):.4f} at wc={edge:.2f} meV")
print(f"full-band Delta_0 = {Dfull:.4f} meV")
em = []
for cutw in (100.0, 400.0):
    nc = count(cutw, T); ed = 2 * pi * T * nc; m_ = mu / (1 + mu * np.log(W / ed))
    d0 = iso(T, m_, nc, N)[2][0]; em.append(d0 / Dfull - 1)
    print(f"wc={ed:.2f} meV: mu*={m_:.4f}, Delta_0={d0:.4f} meV, rel. error={em[-1]:+.2e}")
assert abs(em[0]) < 0.04 and abs(em[1]) < 0.6 * abs(em[0])
assert abs(D[0] / Dfull - 1) > 3 * abs(em[0])      # an unmatched mu* misses clearly
print(f"control, unmatched mu*={mus}: rel. error={D[0]/Dfull-1:+.2e}")
print("tests ok")
```

Running it gives:

```
ED site (units of Omega): xi=0.3, phi0=0.4, T=0.2
ED n=0 g=0.04: Sigma_12 exact 5.94363e-04, 2nd order 5.93783e-04
ED n=0 rel. error g=0.02: 4.49e-04, g=0.04: 1.80e-03
Omega=10.0 meV, lambda=1.0, mu*=0.1, wc=100.0 meV, T=4.0 K
kB = 0.086173 meV/K, kB T = 0.34469 meV, 2 pi T = 2.16577 meV
positive frequencies below wc: 46; phonon sums to 1000 meV: 462
lambda(l), l=0..3: 1.0000, 0.9552, 0.8420, 0.7032
n=0: w=1.0829 meV, Z=1.9641, Delta=1.5351 meV
n=1: w=3.2487 meV, Z=1.9389, Delta=1.4677 meV
n=2: w=5.4144 meV, Z=1.8946, Delta=1.3478 meV
n=3: w=7.5802 meV, Z=1.8397, Delta=1.1971 meV
n=10: w=22.7406 meV, Z=1.5072, Delta=0.2807 meV
n=45: w=98.5426 meV, Z=1.1490, Delta=-0.3558 meV
n=200: w=434.2373 meV, Z=1.0355, Delta=-0.3980 meV
R_0 = 1.8786 meV, phi_0 = 3.0152 meV, phi_C = -0.3998 meV
normal-state Z_0 = 1.9999
Tc = 9.3 K = 0.80 meV; top eigenvalue at 4.0 K = 1.3685
Delta_0(0.97 Tc) = 0.488 meV, |Delta_0(1.03 Tc)| = 7e-10 meV
reference, sums to 200 meV (92 freq.): Z_0=1.96153, Delta_0=1.54141 meV
W=0.1 eV: lam*Om/W=0.1000, dZ0/Z0=-8.80e-02, dD0/D0=-1.09e-02, chi_0=-2.733 meV
W=1 eV: lam*Om/W=0.0100, dZ0/Z0=-1.26e-02, dD0/D0=+4.54e-03, chi_0=-3.691 meV
W=10 eV: lam*Om/W=0.0010, dZ0/Z0=-1.33e-03, dD0/D0=+5.86e-04, chi_0=-3.864 meV
W=20 eV: lam*Om/W=0.0005, dZ0/Z0=-6.70e-04, dD0/D0=+2.97e-04, chi_0=-3.875 meV
I = 0.8028; chi_0 limit (sums to 200 meV) = -3.886 meV
(lam Om/2) coth = 5.0000 meV; chi limit, full sum = -4.014 meV
kernel 1+0.5cos2(th-th'): max |dD0/D0| = 4e-13
separable a=0.05: mean dD0/D0=+4.118e-04, D0 range 1.492-1.591 meV
separable a=0.1: mean dD0/D0=+1.648e-03, D0 range 1.442-1.641 meV
separable a=0.3: mean dD0/D0=+1.491e-02, D0 range 1.230-1.853 meV
mu=0.4, W=10 eV: L sum=4.6152, ln(W/wc)=4.6089 at wc=99.63 meV
full-band Delta_0 = 1.2956 meV
wc=99.63 meV: mu*=0.1407, Delta_0=1.2982 meV, rel. error=+1.99e-03
wc=400.67 meV: mu*=0.1749, Delta_0=1.2946 meV, rel. error=-7.38e-04
control, unmatched mu*=0.1: rel. error=+1.85e-01
tests ok
```
